# Etch rate from the partial pressure of the product

**Premises and symbols**

- The film holds $N_s$ atoms of the etched element per unit volume. Its surface recedes along its normal at the rate $R>0$ over the open area $A$.
- The volatile product has $m$ atoms of the etched element per molecule.
- The chamber, of volume $V$, is well mixed. The product has number density $n$ and partial pressure $p$ in it, and behaves as an ideal gas at the uniform, constant gas temperature $T$.
- The effective pumping speed $S$ is the number of product molecules leaving the chamber per unit time, divided by $n$. It is a volume per unit time, taken at chamber density.
- The etched surface is the one source of product. Pumping is its one sink: no product sticks to walls, redeposits or is broken up.

## Problem 1. Atoms released by the surface

(a) Find the number of atoms of the etched element released per unit time. (b) The rate varies over a circular open area of radius $a$ as $R(r)=R_0(1+b\,r^2/a^2)$. Which rate enters the result of (a)?

**Solution.** (a) In a time $dt$ the surface sweeps out the volume $A R\,dt$, which held $N_sAR\,dt$ atoms. Hence

$$\dot N_{\rm at}=N_sRA .$$

(b) Each ring of area $2\pi r\,dr$ releases $N_sR(r)\,2\pi r\,dr$ atoms per unit time. The sum is $N_s\bar R A$ with the area mean

$$\bar R=\frac{1}{\pi a^2}\int_0^a R_0\left(1+b\frac{r^2}{a^2}\right)2\pi r\,dr=R_0\left(1+\frac b2\right).$$

For an assumed $b=$ 0.1 and a mean rate of 500 nm/min, the centre etches at 476 nm/min and the edge at 524 nm/min. A uniform surface with the same mean releases the same number of atoms. From here on $R$ denotes the area mean.

## Problem 2. Molecules released by the surface

All removed atoms leave as the one product. Find the number $G$ of product molecules released per unit time, and give $m$ for SiF$_4$ and for Si$_2$F$_6$ from silicon.

**Solution.** Each molecule carries away $m$ atoms of the etched element, so conservation of that element requires $mG=\dot N_{\rm at}$:

$$G=\frac{N_sRA}{m}.$$

The count concerns silicon, not fluorine. Thus $m=1$ for SiF$_4$ and $m=2$ for Si$_2$F$_6$. At equal etch rate, the second product gives half as many molecules as the first.

## Problem 3. The effective pumping speed

A duct joins the chamber to a pump. The duct passes $C(n-n_p)$ product molecules per unit time, where $n_p$ is the density at the pump inlet and $C$ the conductance. The pump removes $S_pn_p$ molecules per unit time. Find $S$ in the steady state.

**Solution.** The same flow $G$ passes duct and pump:

$$G=C(n-n_p),\qquad G=S_pn_p .$$

The second equation gives $n_p=G/S_p$. Put into the first, it gives

$$n=G\left(\frac1C+\frac1{S_p}\right),\qquad S=\frac Gn=\frac{CS_p}{C+S_p}.$$

Since $C/(C+S_p)<1$, the effective speed is smaller than the speed of the pump. Using $S_p$ in place of $S$ would therefore overstate the etch rate deduced from a given density.

Solving for the conductance gives $C=SS_p/(S_p-S)$ for $S_p>S$. With an assumed pump speed of 0.8 m³/s, an effective speed of 0.5 m³/s requires $C=$ 1.33 m³/s.

## Problem 4. Approach to the steady state

Etching starts at $t=0$ with no product in the chamber, and $G$ is constant afterwards. Gas stored in the duct is left out of the model, so that the outflow is $Sn$ at each instant. Find $n(t)$, its steady value, and the time after which $n$ differs from that value by a fraction $\varepsilon$.

**Solution.** The number of product molecules in the chamber is $Vn$. It changes by release and pumping:

$$V\frac{dn}{dt}=G-Sn .$$

Let $\tau=V/S$. Multiplication by $e^{t/\tau}/V$ turns the balance into

$$\frac{d}{dt}\left(n\,e^{t/\tau}\right)=\frac GV\,e^{t/\tau}.$$

Integration from $0$ to $t$ with $n(0)=0$ gives

$$n(t)=\frac GS\left(1-e^{-t/\tau}\right)\;\longrightarrow\;\frac GS .$$

The relative distance from the steady value is $e^{-t/\tau}$. It equals $\varepsilon$ at

$$t_\varepsilon=\tau\ln\frac1\varepsilon .$$

The volume $V$ sets the response time but drops out of the steady density.

## Problem 5. Partial pressure and etch rate

Find the steady partial pressure and invert it for the etch rate. How do small relative errors in the inputs pass into the rate?

**Solution.** The ideal-gas law gives $p=k_BTn$. With $n=G/S$ and $G=N_sRA/m$,

$$\boxed{\,p=\frac{k_BT\,N_sRA}{mS}\,}\qquad\Longleftrightarrow\qquad R=\frac{mS\,p}{k_BT\,N_sA}.$$

The units agree: $N_sRA$ is a number per second, division by $S$ makes it a number per volume, and $k_BT$ turns that into a pressure.

The temperature is that of the chamber gas, because it enters through the gas law. The surface temperature affects $p$ through $R$.

The logarithmic differential of the inverted formula, at fixed $m$, is

$$\frac{dR}{R}=\frac{dp}{p}+\frac{dS}{S}-\frac{dT}{T}-\frac{dN_s}{N_s}-\frac{dA}{A}.$$

Each small relative error thus passes into $R$ with unit weight. The pressure fixes the product $RA$: a fall in $p$ may come from a slower etch or from a smaller open area, and $p$ alone does not separate the two.

## Problem 6. Two products

A fraction $f$ of the silicon atoms leaves as SiF$_4$ and the rest as Si$_2$F$_6$. The pumping speeds are $S_1$ and $S_2$, the steady partial pressures $p_1$ and $p_2$. Find both pressures, the error made when $p_1$ is read as if all silicon left as SiF$_4$, and a combination that gives the true rate.

**Solution.** The molecular sources are $fN_sRA$ and $(1-f)N_sRA/2$. Each species obeys its own balance, so

$$p_1=\frac{k_BT\,fN_sRA}{S_1},\qquad p_2=\frac{k_BT\,(1-f)N_sRA}{2S_2}.$$

The one-product formula with $m=1$, applied to $p_1$, returns

$$R_{\rm app}=\frac{S_1p_1}{k_BTN_sA}=fR .$$

For an assumed $f=$ 0.9 and a true rate of 500 nm/min, the apparent rate is 450 nm/min.

Weighting each outflow by its number of silicon atoms removes $f$:

$$S_1p_1+2S_2p_2=k_BT\,N_sRA\,[f+(1-f)]=k_BT\,N_sRA .$$

Division by $k_BTN_sA$ gives $R$. The case $f=1$ is that in which all silicon leaves as SiF$_4$.

## Problem 7. The signal while the film clears

A silicon film lies on a layer that releases no silicon. The pressure is steady at $p_0$ when the first spot clears, at $t=0$. The open silicon area then falls linearly to zero during a time $\theta$, while $R$ on the remaining silicon stays constant. Find $p(t)$ for $0\le t\le\theta$.

**Solution.** The source is proportional to the area. With $y=p/p_0$, the balance of Problem 4 becomes

$$\tau\frac{dy}{dt}+y=1-\frac t\theta,\qquad y(0)=1 .$$

A linear trial function gives the particular solution $1-t/\theta+\tau/\theta$. The homogeneous solution is a multiple of $e^{-t/\tau}$, and the initial value fixes its factor at $-\tau/\theta$:

$$\frac{p(t)}{p_0}=1-\frac t\theta+\frac\tau\theta\left(1-e^{-t/\tau}\right).$$

Once the exponential has decayed, the right side is $1-(t-\tau)/\theta$. The pressure then follows the open area with a delay $\tau$.

At $t=\theta$ no silicon is left, yet the fraction $(\tau/\theta)(1-e^{-\theta/\tau})$ of the signal remains. It is product not yet pumped out. For $t>\theta$ the source is zero, and this remainder decays as $e^{-(t-\theta)/\tau}$.

## Problem 8. The time integral of the pressure

A film of uniform thickness $d$ is removed completely from the area $A$. The chamber holds no product at the start, and recording continues until the product has been pumped out. $S$ and $T$ stay constant. Find $\int p\,dt$ for an arbitrary rate history.

**Solution.** Integrate $V\,dn/dt=G(t)-Sn$ over the whole run. The left side vanishes because $n$ is zero at both ends, so

$$S\int_0^\infty n\,dt=\int_0^\infty G\,dt=\frac{N_sAd}{m}.$$

The last step counts the atoms in the film. Multiplication by $k_BT/S$ gives

$$\int_0^\infty p\,dt=\frac{k_BT\,N_sAd}{mS}.$$

Neither the rate history nor the order in which regions clear enters.

Check for a constant rate with simultaneous clearing at $t_c=d/R$. The pressure rises as $p_0(1-e^{-t/\tau})$ until $t_c$ and then decays exponentially. The two parts of the integral are

$$p_0\left[t_c-\tau\left(1-e^{-t_c/\tau}\right)\right]\quad\text{and}\quad p_0\,\tau\left(1-e^{-t_c/\tau}\right).$$

Their sum is $p_0t_c=p_0d/R$, in agreement with the general result.

## Problem 9. SiF$_4$ from silicon

A model silicon film etches at 500 nm/min over 100 cm², and all silicon leaves as SiF$_4$. The effective pumping speed is 500 litre/s. Assumed parameters are the atomic density $N_s=$ 5 × 10²² $\mathrm{cm^{-3}}$, the gas temperature $T=$ 300 K and the chamber volume $V=$ 0.05 m³.

(a) Find the steady partial pressure. (b) Find the response time. (c) Find the rate that belongs to a reading of 0.03 Pa. (d) Find the signal left when the last silicon clears, for an assumed clearing time $\theta=$ 10 s. (e) Find the time integral of the pressure for a film of assumed thickness 1000 nm.

**Solution.** (a) In SI units the rate is $R=$ 8.33 × 10⁻⁹ m/s, the area $A=$ 0.0100 m² and the speed $S=$ 0.5 m³/s. With $m=1$ the chain runs as follows.

| Step | Formula | Value |
|---|---|---|
| SiF$_4$ molecules released | $G=N_sRA$ | 4.17 × 10¹⁸ $\mathrm{s^{-1}}$ |
| Steady density | $n=G/S$ | 8.33 × 10¹⁸ $\mathrm{m^{-3}}$ |
| Partial pressure | $p=k_BTn$ | 0.0345 Pa |

(b) The time constant is $\tau=V/S=$ 0.100 s. The pressure comes within a fraction 0.01 of its steady value after $\tau\ln(1/\varepsilon)=$ 0.461 s.

(c) At fixed $S$, $T$, $N_s$ and $A$ the rate is proportional to the pressure. The reading gives

$$R=\frac{S\,p}{k_BT\,N_sA},$$

which is 435 nm/min.

(d) The remaining fraction is $(\tau/\theta)(1-e^{-\theta/\tau})=$ 0.0100, or a pressure of 3.45 × 10⁻⁴ Pa.

(e) The integral is $k_BTN_sAd/S=$ 4.14 Pa s. At the constant rate of part (a) the film takes $d/R=$ 120 s to clear, and $p\,d/R$ gives the same integral.

For this model film, the steady SiF$_4$ partial pressure at 500 nm/min is **0.0345 Pa**.